# Silicon displacement in SiC by electrons and by carbon recoils

## Problem

A beam of electrons passes through silicon carbide. A carbon atom is permanently displaced if it receives at least $D_{\rm C}=20$ eV, and a silicon atom if it receives at least $D_{\rm Si}=35$ eV. Take these thresholds as given and independent of direction. Treat every collision as an elastic encounter of two free particles, with the struck atom initially at rest, and use the isotopes $^{12}$C and $^{28}$Si.

(a) Find the largest energy that an electron of kinetic energy $E$ can give to a nucleus, and from it the lowest electron energy that displaces silicon directly.

(b) An electron may instead strike a carbon atom, which then strikes a silicon atom. Find the lowest electron energy at which this displaces silicon, if the carbon atom loses no energy between the two collisions.

(c) Explain why an extra collision can lower the threshold, and find the condition on the masses.

(d) Suppose that the carbon atom loses an energy $d$ before it reaches the silicon atom. How does the threshold change, and at what loss does the indirect route cease to help?

(e) Apply the results to a 300 keV electron microscope, and estimate how far atomic vibration and uncertain thresholds alter the conclusions.

**Notation.** $m$ and $M$ are the rest energies of the electron and of a struck atom, $p$ and $P$ are momenta multiplied by the speed of light, and velocities are in units of the speed of light. The rest energies are $m=511.0$ keV, $M_{\rm C}=11177.9$ MeV and $M_{\rm Si}=26060.3$ MeV. The last two are for neutral atoms; a bare nucleus is lighter by less than 0.03%, which does not matter here.

## Solution

### (a) The direct route

The electron arrives with total energy $E+m$ and momentum given by

$$p^2=(E+m)^2-m^2=E(E+2m).$$

The nucleus recoils with kinetic energy $T$ at an angle $\psi$ to the beam. Its momentum satisfies $P^2=(T+M)^2-M^2=T^2+2MT$. The electron leaves with total energy $E+m-T$, and its final momentum is the vector difference of the initial momentum and the recoil momentum. Its energy–momentum relation is therefore

$$(E+m-T)^2-m^2=p^2+P^2-2pP\cos\psi .$$

The left side expands to $p^2-2(E+m)T+T^2$. After $P^2$ is inserted on the right, $p^2$ and $T^2$ cancel, leaving

$$pP\cos\psi=(M+E+m)\,T .$$

Since $T>0$, the recoil must point forward. Squaring, inserting $P^2=T(T+2M)$ and dividing by $T$ gives

$$p^2\cos^2\psi\,(T+2M)=(M+E+m)^2\,T,$$

$$T=\frac{2Mp^2\cos^2\psi}{(M+E+m)^2-p^2\cos^2\psi}.$$

The numerator grows and the denominator shrinks as $\cos^2\psi$ increases, so the largest transfer is at $\psi=0$, where the electron is turned straight back. There the denominator is

$$(M+E+m)^2-(E+m)^2+m^2=M^2+2M(E+m)+m^2=(M+m)^2+2ME .$$

For $E,m\ll M$ it is close to $M^2$, with a relative correction of about $2(E+m)/M$. To leading order,

$$T=T_{\max}\cos^2\psi,\qquad T_{\max}=\frac{2p^2}{M}=\frac{2E(E+2m)}{M}. \tag{1}$$

This has a simple reading: a reversed electron gives the heavy nucleus momentum $2p$, and hence energy $(2p)^2/2M$.

To find the electron energy at which $T_{\max}$ equals a required recoil energy $T$, write (1) as $E^2+2mE=MT/2$ and add $m^2$ to both sides. The left side becomes $(E+m)^2$, and the positive root is

$$E=\sqrt{m^2+\tfrac12 MT}-m . \tag{2}$$

For silicon, $T=35$ eV $=0.035$ keV, and

$$\tfrac12 M_{\rm Si}D_{\rm Si}=\tfrac12(2.60603\times10^{7})(0.035)\ \text{keV}^2=4.561\times10^5\ \text{keV}^2 .$$

With $m^2=2.611\times10^5$ keV$^2$,

$$E_{\rm direct}=\sqrt{7.172\times10^5}-511.0=335.9\ \text{keV}\approx 336\ \text{keV}.$$

Solving the full conservation laws numerically raises this by 18 eV, so the heavy-nucleus approximation is harmless.

Relativity is not a small correction. Multiplying and dividing (2) by $\sqrt{m^2+MT/2}+m$ gives

$$E=\frac{MT/2}{\sqrt{m^2+MT/2}+m}<\frac{MT}{4m}.$$

The last expression is the nonrelativistic threshold, approached when $MT/2\ll m^2$. For silicon it would be 446 keV. A relativistic electron carries more momentum than a nonrelativistic one of the same kinetic energy, and the recoil depends on that momentum.

### (b) The route through carbon

Both atoms move slowly, so Newtonian mechanics applies to their collision. Let carbon arrive with velocity $\mathbf v$ and kinetic energy $T_{\rm C}=M_{\rm C}v^2/2$. Silicon, initially at rest, leaves with velocity $\mathbf w$ at an angle $\phi$ to $\mathbf v$. Momentum conservation gives the final carbon velocity

$$\mathbf v'=\mathbf v-\frac{M_{\rm Si}}{M_{\rm C}}\mathbf w .$$

Energy conservation, $M_{\rm C}v^2=M_{\rm C}v'^2+M_{\rm Si}w^2$, then becomes

$$0=-2M_{\rm Si}vw\cos\phi+\frac{M_{\rm Si}^2}{M_{\rm C}}w^2+M_{\rm Si}w^2 .$$

Dividing by $M_{\rm Si}w$ and solving for $w$,

$$w=\frac{2M_{\rm C}}{M_{\rm C}+M_{\rm Si}}\,v\cos\phi . \tag{3}$$

The silicon energy $M_{\rm Si}w^2/2$ is therefore

$$T_{\rm Si}=L\,T_{\rm C}\cos^2\phi,\qquad L=\frac{4M_{\rm C}M_{\rm Si}}{(M_{\rm C}+M_{\rm Si})^2}=0.8403 . \tag{4}$$

The interatomic force does not enter $L$. It determines which impact parameter leads to which $\phi$, but not the energy transferred at a given $\phi$.

A head-on collision, $\phi=0$, makes the best use of the carbon energy. To displace silicon, carbon must then carry

$$T_{\rm C}=\frac{D_{\rm Si}}{L}=\frac{35}{0.8403}\ \text{eV}=41.65\ \text{eV}.$$

This exceeds carbon's own threshold of 20 eV, so that threshold does not set the limit. The comparison refers to the initial recoil only: after the head-on collision carbon keeps $(1-L)T_{\rm C}=6.65$ eV and moves back toward its own site, so it need not remain displaced. Using (2) with the carbon mass,

$$\tfrac12M_{\rm C}T_{\rm C}=\tfrac12(1.11779\times10^7)(0.04165)\ \text{keV}^2=2.328\times10^5\ \text{keV}^2,$$

$$E_{\rm via\,C}=\sqrt{4.939\times10^5}-511.0=191.8\ \text{keV}\approx192\ \text{keV}.$$

For comparison, carbon itself is displaced from 99.7 keV upward. Between about 100 and 192 keV the model thus allows displaced carbon, but no displacement of silicon by either route considered here.

The value 192 keV is a kinematic limit. It requires two head-on collisions and no loss between them. At the limit itself the allowed range of collision angles has shrunk to zero, so this is where the process becomes possible, not where it becomes frequent.

### (c) Why the extra collision helps

Compare the momentum that silicon receives from an electron of given $p$ in the two routes. In the direct route it is $2p$. In the indirect route carbon first receives $M_{\rm C}v=2p$, and by (3) a head-on collision gives silicon

$$M_{\rm Si}w=\frac{2M_{\rm Si}}{M_{\rm C}+M_{\rm Si}}\,(2p)=\frac{4M_{\rm Si}}{M_{\rm C}+M_{\rm Si}}\,p=2.80\,p . \tag{5}$$

Silicon receives more momentum than carbon brought, because carbon rebounds. Carbon ends with $2p-2.80p=-0.80p$, and the total is conserved. Energy is conserved as well: at the same $p$, an electron gives more energy to light carbon than to heavy silicon, and carbon passes on 84% of it.

The right side of (5) exceeds $2p$ when $2M_{\rm Si}>M_{\rm C}+M_{\rm Si}$, that is, when

$$M_{\rm C}<M_{\rm Si}. \tag{6}$$

The thresholds confirm this. Equation (2) depends on the product $MT$, which for the indirect route is

$$M_{\rm C}\frac{D_{\rm Si}}{L}=M_{\rm eff}D_{\rm Si},\qquad M_{\rm eff}=\frac{(M_{\rm C}+M_{\rm Si})^2}{4M_{\rm Si}} . \tag{7}$$

Silicon struck through carbon behaves like a directly struck atom of the smaller mass $M_{\rm eff}$. The condition $M_{\rm eff}<M_{\rm Si}$ is again (6), whatever the value of $D_{\rm Si}$. It presumes no intermediate loss, and an intermediate atom whose own displacement threshold does not demand a still higher electron energy.

Two limits show the range of the effect. For equal masses, $M_{\rm eff}=M_{\rm Si}$ and nothing is gained. For an intermediate atom much lighter than silicon, but still much heavier than an electron, $M_{\rm eff}$ approaches $M_{\rm Si}/4$: the light atom rebounds with almost its full speed and nearly doubles the momentum delivered.

The reverse sequence, in which silicon is struck first and then hits carbon, fails condition (6) with the roles exchanged. Even if silicon need not be permanently displaced itself, this sequence displaces carbon only from 244.8 keV, far above the direct carbon threshold of 99.7 keV. At 244.8 keV silicon receives at most 23.8 eV, less than its own threshold; if it too had to be displaced, the limit would rise to 336 keV.

### (d) Energy lost between the collisions

If carbon loses $d$ before it meets silicon, a head-on collision transfers $L(T_{\rm C}-d)$. Setting this equal to $D_{\rm Si}$ gives

$$T_{\rm C}=d+\frac{D_{\rm Si}}{L}. \tag{8}$$

Here $d$ stands for all energy spent on breaking bonds, pushing other atoms aside and exciting electrons before the collision. It is not automatically equal to $D_{\rm C}$. The displacement threshold is the initial energy needed for a lasting defect, and part of that energy may be dissipated later, or in ways that do not precede the collision with silicon.

A loss of 20 eV nevertheless makes a useful severe case. Carbon then needs $20+41.65=61.65$ eV, and (2) gives

$$E_{\rm via\,C}(d=20\ \text{eV})=267\ \text{keV}.$$

The threshold has risen by about 75 keV but remains below the direct one.

The two routes have equal thresholds when their products $MT$ in (2) are equal:

$$M_{\rm C}\left(d+\frac{D_{\rm Si}}{L}\right)=M_{\rm Si}D_{\rm Si}.$$

Dividing by $M_{\rm C}$ and solving for the loss,

$$d=D_{\rm Si}\left(\frac{M_{\rm Si}}{M_{\rm C}}-\frac1L\right)=35\,(2.331-1.190)\ \text{eV}\approx40\ \text{eV}.$$

The indirect route has the lower threshold for any smaller loss. With a larger one, the direct route opens first.

### (e) A 300 keV microscope

From (1), the largest direct transfer to silicon is

$$\frac{2(300)(300+1022)}{2.60603\times10^7}\ \text{keV}=30.4\ \text{eV},$$

which is less than 35 eV. Replacing the denominator by the carbon rest energy gives a largest carbon recoil of 70.96 eV. Such an atom can transfer

$$0.8403\times70.96\ \text{eV}=59.6\ \text{eV}$$

to silicon, well above the threshold. Even after a 20 eV loss it can transfer 42.8 eV. The largest loss that still permits displacement is $70.96-41.65=29.3$ eV.

The second collision need not be exactly head-on. For the most energetic carbon recoil and no loss, (4) requires

$$\cos^2\phi\ge\frac{35}{59.6}=0.587,\qquad \phi\le40^\circ .$$

If the first collision is also oblique, (1) and (4) combine to $\cos^2\psi\cos^2\phi\ge0.587$, so both collisions draw on the same margin.

**Vibration.** Suppose that the nucleus struck by the electron is already moving along the beam with kinetic energy $\epsilon$, and hence momentum $\sqrt{2M\epsilon}$. The reversed electron adds $2p$, so the recoil energy is

$$T=\frac{(\sqrt{2M\epsilon}+2p)^2}{2M}=\left(\sqrt{\epsilon}+\sqrt{T_{\max}}\right)^2 . \tag{9}$$

The small energy $\epsilon$ enters through its square root, which is why it matters. For an estimate, take each atom as a harmonic oscillator with a round quantum $\hbar\omega=80$ meV. Half of its mean energy is kinetic, so along one axis at 300 K

$$\bar\epsilon=\frac{\hbar\omega}{4}\coth\frac{\hbar\omega}{2k_{\rm B}\mathcal T}=21.9\ \text{meV},$$

where $\mathcal T$ is the temperature. This includes the zero-point motion. By (9), the electron must now supply $T_{\max}=(\sqrt{T}-\sqrt{\bar\epsilon})^2$. A typical (root-mean-square) forward velocity thus lowers the direct threshold by about 13 keV and the indirect one by about 8 keV.

Motion of the silicon atom in the second collision also contributes. If silicon already moves with velocity $u$ along the carbon velocity, the head-on result (3) gains a term $(M_{\rm Si}-M_{\rm C})u/(M_{\rm C}+M_{\rm Si})$. The root-mean-square value of $u$ lowers the indirect threshold by about 3 keV. Motion in the opposite direction raises the thresholds, so vibration blurs them.

At 300 keV, direct displacement of silicon would need a forward velocity with

$$\frac{\sqrt{35}-\sqrt{30.4}}{\sqrt{0.0219}}\approx2.7$$

times the root-mean-square value. Within this oscillator model, direct events are therefore uncommon at 300 keV, but not impossible. A single quantum for both species overstates the motion of silicon, which takes part mainly in the lower-frequency modes. A nearest-neighbour force-constant model of the zinc-blende lattice with the optical mode near 100 meV gives about 17–18 meV for silicon and 22–24 meV for carbon. The shift of the direct threshold is then about 12 keV and the factor about 3.0, which reduces the Gaussian tail from about 0.35% to about 0.1%.

**Uncertain thresholds.** The given 20 and 35 eV are representative values for SiC; real thresholds depend on the recoil direction. With carbon's threshold held fixed, changing that of silicon by 5 eV gives:

- for 30 eV, 296.5 keV directly and 167.7 keV through carbon;
- for 40 eV, 373.5 keV directly and 215.1 keV through carbon.

The order of the two routes survives, as (7) requires, but the statement that 300 keV electrons cannot directly displace silicon at rest does not survive the lower value. The spread of $D_{\rm Si}$ with direction and method of determination can exceed 5 eV; for 25 eV the thresholds would be 255.1 keV directly and 142.8 keV through carbon.

**Isotopes.** For $^{30}$Si the direct threshold rises from 336 to 355 keV, but the indirect one only from 192 to 197 keV. The reason is in (7): writing $M_{\rm eff}=M_{\rm C}^2/4M_{\rm Si}+M_{\rm C}/2+M_{\rm Si}/4$ and differentiating,

$$\frac{dM_{\rm eff}}{dM_{\rm Si}}=\frac14\left(1-\frac{M_{\rm C}^2}{M_{\rm Si}^2}\right)\approx0.20,$$

whereas the mass in the direct route changes one for one. The ratio of the threshold shifts, about 0.25, is somewhat larger than 0.20, because by (2) $dE/d(MT)=1/[4(E+m)]$, which is about 1.2 times larger at 192 keV than at 336 keV.

**The real material.** The model assumes that carbon crosses the short distance to silicon as a free atom. In the crystal it is bonded and interacts with several neighbours at once; a 20 eV loss moves the indirect threshold from 192 to 267 keV. A beam energy of 200 keV lies between these values, so the model does not settle whether carbon recoils displace silicon there. If damage is to be confined to the carbon sublattice, staying below the direct silicon threshold is not a sufficient criterion in this model; a cautious choice is to stay below the indirect threshold without loss, 192 keV, with allowance for vibration and for the uncertainty of $D_{\rm Si}$. Any loss before the second collision raises the indirect threshold, so this limit may be stricter than necessary. The model leaves out surfaces, where atoms have fewer neighbours, and damage caused by electronic excitation. The thresholds say nothing about the number of defects, which also depends on scattering cross sections, on the arrangement of neighbours and on recombination.

The main thresholds and energies, with the numerical solutions of the conservation laws, are listed in the numerical output.

## Values computed for the example and the checks

```
electron rest energy: 510.999 keV
12C rest energy: 11177.9 MeV
28Si rest energy: 26060.3 MeV
C displacement threshold (given): 20 eV
Si displacement threshold (given): 35 eV
largest C-to-Si energy fraction L: 0.8403
L from integrated trajectory: 0.8403
C energy needed to displace Si: 41.65 eV
electron threshold, C directly: 99.7 keV
electron threshold, Si directly: 335.9 keV
same, numerical conservation laws: 335.9 keV
electron threshold, Si via C: 191.8 keV
same, numerical chain: 191.8 keV
nonrelativistic direct Si threshold: 446.2 keV
nonrelativistic Si-via-C threshold: 227.8 keV
Si momentum / electron momentum, direct: 2.00
Si momentum / electron momentum, via C: 2.80
electron threshold, C via Si: 244.8 keV
trial C energy loss: 20 eV
Si-via-C threshold with that loss: 267.3 keV
C loss that removes the advantage: 39.9 eV
example beam energy: 300 keV
example: largest direct Si recoil: 30.4 eV
example: largest C recoil: 71.0 eV
example: largest Si recoil via C: 59.6 eV
example: same after trial loss: 42.8 eV
example: largest tolerable C loss: 29.3 eV
example: largest Si recoil angle, no loss: 40.0 degrees
direct threshold if Si needs 30 eV: 296.5 keV
via-C threshold if Si needs 30 eV: 167.7 keV
direct threshold if Si needs 40 eV: 373.5 keV
via-C threshold if Si needs 40 eV: 215.1 keV
oscillator quantum (round value): 80 meV
temperature: 300 K
mean vibrational kinetic energy, one axis: 21.9 meV
rms vibration lowers direct threshold by: 13.4 keV
rms C vibration lowers via-C threshold by: 7.5 keV
rms Si vibration lowers via-C threshold by: 3.3 keV
direct threshold for 30Si: 354.9 keV
via-C threshold for 30Si: 196.6 keV
finite-mass correction, direct: 18 eV
finite-mass correction, via C: 21 eV
```
